**Alignment revivals of a kicked thermal gas of linear rotors**

The program computes the alignment A(t) = ⟨cos²θ⟩ of rigid rotors with rotational constant B (a wavenumber) after a sudden kick exp(iP cos²θ), where P is the dimensionless kick strength. It asserts that A(t) repeats after T_rev = 1/(2Bc), is inverted about its mean after half that time, and obeys the quarter-period shift relation for even and odd J. An angular-grid wave packet tests the matrix propagation, and integration of the oscillating field tests P. Further assertions compare the weak-kick formula with the density matrix, and the small-a laws with explicit sums, where a = hcB/(k_B T). For identical nuclei of spin I in a totally symmetric closed-shell state, the quarter-revival contrast relative to I = 0 is compared with (−1)^{2I}/(2I+1). The output, for P = 1.99 and a = 0.0288, gives contrasts of −0.5003, 0.3332 and −0.2503 for I = 1/2, 1 and 3/2, and −0.0002 for distinct nuclei. Once the pulse has ended, the field-free signal departs from the sudden limit by at most 2.56 % of the largest excursion from the mean for a 50 fs pulse, and by 0.56 % for a 25 fs pulse. The deviation while the pulse acts is larger, and the program does not compute it.

## Numerical verification

```python
"""Impulsive alignment of a thermal ensemble of rigid linear rotors.

Result under test: after a kick exp(i P cos^2 theta) the alignment
A(t) = <cos^2 theta> repeats with period T_rev = 1/(2 B c), is inverted about
its mean after T_rev/2, and has quarter revivals proportional to
(g_even - g_odd)/(g_even + g_odd) when a = h c B/(k_B T) is small.
B: rotational constant (wavenumber), T: temperature, P: kick strength,
g_even, g_odd: nuclear spin weights of even and odd J, I: nuclear spin.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import c, h, hbar, k, epsilon_0, pi
from scipy.signal import hilbert
from scipy.special import lpmv

B = 200.0
temperature = 100.0
volume_anisotropy = 1.0e-30
fluence = 1.0e4
pulse_fwhm = 50e-15
N_J = 46

delta_alpha = 4 * pi * epsilon_0 * volume_anisotropy
P = delta_alpha * fluence / (2 * epsilon_0 * c * hbar)
T_rev = 1 / (2 * B * c)
a = h * c * B / (k * temperature)
J_all = np.arange(N_J)
omega_level = 2 * pi * c * B * J_all * (J_all + 1)
boltzmann = np.exp(-a * J_all * (J_all + 1))
Z = [np.sum(((2 * J_all + 1) * boltzmann)[q::2]) for q in (0, 1)]


def cos2_matrix(M):
    """cos^2(theta) in the basis J = M ... N_J-1, squared in a larger basis."""
    J = np.arange(M, N_J)
    off = np.sqrt(((J + 1.0)**2 - M**2) / ((2 * J + 1.0) * (2 * J + 3.0)))
    cosine = np.diag(off, 1) + np.diag(off, -1)
    return (cosine @ cosine)[:-1, :-1]


def kick_matrix(M, strength, fwhm=0.0):
    """Interaction-picture propagator of a sudden or Gaussian pulse."""
    lam, V = np.linalg.eigh(cos2_matrix(M))
    if fwhm == 0.0:
        return (V * np.exp(1j * strength * lam)) @ V.T
    sigma = fwhm / np.sqrt(8 * np.log(2))
    times = np.linspace(-4 * sigma, 4 * sigma, 61)
    share = np.exp(-times**2 / (2 * sigma**2))
    share /= share.sum()
    U = np.eye(len(lam), dtype=complex)
    for t, w in zip(times, share):
        phase = np.exp(1j * omega_level[M:] * t)
        step = (V * np.exp(1j * strength * w * lam)) @ V.T
        U = (phase[:, None] * step * phase.conj()[None, :]) @ U
    return U


def signal_matrices(strength, fwhm=0.0):
    """M-summed rho_ij * (cos^2)_ji for even and odd initial J, unnormalized."""
    D = np.zeros((2, N_J, N_J), dtype=complex)
    for M in range(N_J):
        C = cos2_matrix(M)
        K = kick_matrix(M, strength, fwhm)
        J = J_all[M:]
        for parity in (0, 1):
            p = boltzmann[M:] * (J % 2 == parity)
            rho = (K * p[None, :]) @ K.conj().T
            D[parity, M:, M:] += (1 if M == 0 else 2) * rho * C.T
    return D


def evolve(D, times):
    i, j = np.nonzero(np.abs(D) > 1e-18)
    beat = omega_level[i] - omega_level[j]
    return (np.exp(-1j * np.outer(times, beat)) @ D[i, j]).real


def mix(pair, g_even, g_odd):
    return ((g_even * pair[0] + g_odd * pair[1])
            / (g_even * Z[0] + g_odd * Z[1]))


n_t = 2400
times = np.arange(n_t) * T_rev / n_t
D = signal_matrices(P)
assert np.max(np.abs(D[:, -4:, -4:])) < 1e-10
pair = [evolve(D[q], times) for q in (0, 1)]

# Kick strength from the oscillating field itself (800 nm carrier).
peak_intensity = fluence / (pulse_fwhm * np.sqrt(pi / (4 * np.log(2))))
tt = np.linspace(-4 * pulse_fwhm, 4 * pulse_fwhm, 40001)
field_squared = (2 * peak_intensity / (epsilon_0 * c)
                 * np.exp(-4 * np.log(2) * tt**2 / pulse_fwhm**2)
                 * np.cos(2 * pi * c / 800e-9 * tt)**2)
P_field = delta_alpha / (2 * hbar) * np.sum(field_squared) * (tt[1] - tt[0])
assert abs(P_field / P - 1) < 1e-6

# Wave packet on an angular grid against the matrix propagation.
x, wx = np.polynomial.legendre.leggauss(100)
M0, J0, t0 = 1, 3, 0.137 * T_rev
J_grid = np.arange(M0, 31)
Y = np.array([lpmv(M0, J, x) for J in J_grid])
Y /= np.sqrt((Y**2) @ wx)[:, None]
amplitude = Y @ (wx * np.exp(1j * P * x**2) * Y[J0 - M0])
assert np.max(np.abs(amplitude[(J_grid - J0) % 2 == 1])) < 1e-12
psi = (amplitude * np.exp(-1j * omega_level[J_grid] * t0)) @ Y
A_grid = np.sum(wx * x**2 * np.abs(psi)**2)
vector = kick_matrix(M0, P)[:, J0 - M0] * np.exp(-1j * omega_level[M0:] * t0)
A_matrix = np.vdot(vector, cos2_matrix(M0) @ vector).real
assert abs(A_grid - A_matrix) < 1e-10

# Full revival, half-period inversion and quarter-period shift.
for q in (0, 1):
    s = pair[q] / Z[q]
    later = evolve(D[q], times[::10] + T_rev) / Z[q]
    assert np.max(np.abs(later - s[::10])) < 1e-9
    d = s - s.mean()
    assert np.max(np.abs(np.roll(d, -n_t // 2) + d)) < 1e-9
    sign = 1 if q == 0 else -1
    shifted = np.roll(d, -n_t // 4)
    assert np.max(np.abs(shifted - sign * np.imag(hilbert(d)))) < 1e-9


def linear_terms(a_value, J):
    """Unnormalized population difference times squared matrix element."""
    difference = (np.exp(-a_value * J * (J + 1))
                  - np.exp(-a_value * (J + 2) * (J + 3)))
    return difference * (2 / 15) * (J + 1) * (J + 2) / (2 * J + 3)


def linear_signal(strength, parity):
    J = J_all[parity::2].astype(float)
    waves = np.sin(2 * pi * np.outer(times / T_rev, 2 * J + 3))
    return 1 / 3 + 2 * strength * (waves @ linear_terms(a, J)) / Z[parity]


# Weak-kick formula against the density matrix for a small kick.
weak_P = 1e-3
D_weak = signal_matrices(weak_P)
for q in (0, 1):
    weak = evolve(D_weak[q], times) / Z[q]
    formula = linear_signal(weak_P, q)
    scale = np.max(np.abs(formula - 1 / 3))
    assert np.max(np.abs(weak - formula)) < 1e-2 * scale
    assert (weak[n_t // 4] - 1 / 3) * (-1 if q == 0 else 1) > 0

# Small-a laws against explicit sums; corrections are of relative order a.
law_report = []
for a_test in (1e-2, 1e-3):
    J = np.arange(0, 500, dtype=float)
    f = linear_terms(a_test, J)
    Z_even = np.sum(((2 * J + 1) * np.exp(-a_test * J * (J + 1)))[::2])
    dip_ratio = (2 * f[::2].sum() / Z_even) / (2 / 15 * np.sqrt(pi * a_test))
    rest = np.sum((-1)**J * f) / np.sum(f)
    rest_ratio = rest / (a_test**1.5 / np.sqrt(pi))
    assert abs(dip_ratio - 1) < 3 * a_test
    assert abs(rest_ratio - 1) < 3 * a_test
    law_report.append((a_test, dip_ratio, rest_ratio))


def spin_weights(two_I):
    """Count exchange-symmetric and antisymmetric states of two spins I."""
    n = two_I + 1
    swap = np.zeros((n * n, n * n))
    for m1 in range(n):
        for m2 in range(n):
            swap[m2 * n + m1, m1 * n + m2] = 1
    values = np.linalg.eigvalsh(swap)
    symmetric, antisymmetric = int(np.sum(values > 0)), int(np.sum(values < 0))
    if two_I % 2 == 0:
        return symmetric, antisymmetric
    return antisymmetric, symmetric


# Field-free signal after a finite pulse against the sudden kick.
sudden = mix(pair, 1, 1)
depth = np.max(np.abs(sudden - sudden.mean()))
pulse_error = []
for width in (pulse_fwhm, pulse_fwhm / 2):
    D_pulse = signal_matrices(P, width)
    finite = mix([evolve(D_pulse[q], times) for q in (0, 1)], 1, 1)
    pulse_error.append(np.max(np.abs(finite - sudden)) / depth)
assert pulse_error[0] < 0.15
assert pulse_error[1] < 0.6 * pulse_error[0]

print(f"rotational constant B = {B:.1f} m^-1")
print(f"temperature = {temperature:.1f} K")
print(f"polarizability-volume anisotropy = {volume_anisotropy:.2e} m^3")
print(f"SI polarizability anisotropy = {delta_alpha:.4e} C m^2/V")
print(f"fluence = {fluence:.3e} J/m^2")
print(f"pulse FWHM = {pulse_fwhm * 1e15:.1f} fs")
print(f"peak intensity = {peak_intensity:.3e} W/m^2")
print(f"kick strength P = {P:.4f} (dimensionless)")
print(f"P from oscillating field = {P_field:.4f} (dimensionless)")
print(f"a = hcB/(k_B T) = {a:.5f} (dimensionless)")
print(f"partition sums even, odd J = {Z[0]:.4f}, {Z[1]:.4f}")
print(f"revival time T_rev = {T_rev * 1e12:.4f} ps")
print(f"half, quarter period = {T_rev * 5e11:.4f}, {T_rev * 2.5e11:.4f} ps")
print(f"lowest beat frequency 6Bc = {6 * B * c * 1e-12:.4f} THz")

half_window = int(0.08 * n_t)
offsets = np.arange(-half_window, half_window + 1)
first = np.argmax(sudden[:half_window])
print("distinct nuclei (equal weights):")
print(f"  time-averaged alignment A0 = {sudden.mean():.5f}")
print(f"  first maximum A = {sudden[first]:.5f}")
print(f"  time of first maximum = {times[first] * 1e12:.4f} ps")
for label, center in (("half", n_t // 2), ("full", 0)):
    piece = sudden[(center + offsets) % n_t]
    print(f"  {label} revival min, max A = {piece.min():.5f}, {piece.max():.5f}")

reference = mix(pair, 1, 0)
ref_quarter = (reference - reference.mean())[n_t // 4 + offsets]
cases = [("distinct", 1, 1, 0.0)]
for two_I in (0, 1, 2, 3):
    ge, go = spin_weights(two_I)
    law = (-1)**two_I / (two_I + 1)
    assert abs((ge - go) / (ge + go) - law) < 1e-12
    cases.append((f"I={two_I / 2:.1f}", ge, go, law))
print("quarter revival, contrast relative to I=0 (dimensionless):")
for label, ge, go, law in cases:
    s = mix(pair, ge, go)
    quarter = s[n_t // 4 + offsets]
    contrast = (quarter - s.mean()) @ ref_quarter / (ref_quarter @ ref_quarter)
    assert abs(contrast - law) < 0.05
    fraction = ge * Z[0] / (ge * Z[0] + go * Z[1])
    print(f"  {label}: g_even:g_odd = {ge}:{go}, even-J share = {fraction:.4f}")
    print(f"    min, max A = {quarter.min():.5f}, {quarter.max():.5f};"
          f" A(T_rev/4) = {s[n_t // 4]:.5f}")
    print(f"    contrast = {contrast:.4f}, spin law = {law:.4f}")

narrow = np.arange(-int(0.03 * n_t), int(0.03 * n_t) + 1)
eighth_ratio = np.ptp(reference[n_t // 8 + narrow]) / np.ptp(ref_quarter)
assert eighth_ratio < 0.15
print(f"I=0 swing at T_rev/8 over swing at T_rev/4 = {eighth_ratio:.4f}")
full_dip = reference[n_t // 4] - reference.mean()
linear_dip = linear_signal(P, 0)[n_t // 4] - 1 / 3
closed_dip = -2 * P / 15 * np.sqrt(pi * a)
print(f"I=0 time-averaged alignment A0 = {reference.mean():.5f}")
print(f"I=0 A(T_rev/4) - A0, full calculation = {full_dip:.5f}")
print(f"I=0 same, weak-kick sum = {linear_dip:.5f}")
print(f"I=0 same, closed weak-kick law = {closed_dip:.5f}")
for a_test, dip_ratio, rest_ratio in law_report:
    print(f"a = {a_test:.3f}: sum/law for dip = {dip_ratio:.5f},"
          f" for remainder = {rest_ratio:.5f}")
print(f"post-pulse error, 50 fs = {100 * pulse_error[0]:.2f} % of peak")
print(f"post-pulse error, 25 fs = {100 * pulse_error[1]:.2f} % of peak")
print("checks complete")
```

Running it gives:

```
rotational constant B = 200.0 m^-1
temperature = 100.0 K
polarizability-volume anisotropy = 1.00e-30 m^3
SI polarizability anisotropy = 1.1127e-40 C m^2/V
fluence = 1.000e+04 J/m^2
pulse FWHM = 50.0 fs
peak intensity = 1.879e+17 W/m^2
kick strength P = 1.9874 (dimensionless)
P from oscillating field = 1.9874 (dimensionless)
a = hcB/(k_B T) = 0.02878 (dimensionless)
partition sums even, odd J = 17.5435, 17.5435
revival time T_rev = 8.3391 ps
half, quarter period = 4.1696, 2.0848 ps
lowest beat frequency 6Bc = 0.3598 THz
distinct nuclei (equal weights):
  time-averaged alignment A0 = 0.33732
  first maximum A = 0.39949
  time of first maximum = 0.1320 ps
  half revival min, max A = 0.27514, 0.40286
  full revival min, max A = 0.27177, 0.39949
quarter revival, contrast relative to I=0 (dimensionless):
  distinct: g_even:g_odd = 1:1, even-J share = 0.5000
    min, max A = 0.33694, 0.33713; A(T_rev/4) = 0.33711
    contrast = -0.0002, spin law = 0.0000
  I=0.0: g_even:g_odd = 1:0, even-J share = 1.0000
    min, max A = 0.26031, 0.37413; A(T_rev/4) = 0.26037
    contrast = 1.0000, spin law = 1.0000
  I=0.5: g_even:g_odd = 1:3, even-J share = 0.2500
    min, max A = 0.31862, 0.37552; A(T_rev/4) = 0.37549
    contrast = -0.5003, spin law = -0.5000
  I=1.0: g_even:g_odd = 6:3, even-J share = 0.6667
    min, max A = 0.31151, 0.34946; A(T_rev/4) = 0.31153
    contrast = 0.3332, spin law = 0.3333
  I=1.5: g_even:g_odd = 6:10, even-J share = 0.3750
    min, max A = 0.32787, 0.35631; A(T_rev/4) = 0.35630
    contrast = -0.2503, spin law = -0.2500
I=0 swing at T_rev/8 over swing at T_rev/4 = 0.0080
I=0 time-averaged alignment A0 = 0.33741
I=0 A(T_rev/4) - A0, full calculation = -0.07704
I=0 same, weak-kick sum = -0.07858
I=0 same, closed weak-kick law = -0.07967
a = 0.010: sum/law for dip = 0.99477, for remainder = 1.00251
a = 0.001: sum/law for dip = 0.99943, for remainder = 1.00025
post-pulse error, 50 fs = 2.56 % of peak
post-pulse error, 25 fs = 0.56 % of peak
checks complete
```
